# How Rydberg lifetimes and thermal loss rates scale with n: a program that tests the result

```python
"""Radiative lifetimes and thermal depopulation of Rydberg states.

Results under test (atomic units, one electron, core charge 1):
  low l:     spontaneous lifetime proportional to n^3
  circular:  A = (2/3) alpha^3 n^-5 (1 + 1/n + ...), l = n-1
  thermal:   Gamma -> 4 alpha^3 kT / (3 n^2) when K = n^3 kT >> 1
             relative deficit 1/(2K) for circular states,
             about 2 c J K^(-1/3) for low l (c, J defined below).
Symbols: n, l quantum numbers; omega = E_final - E_initial;
strength = |<f|r|i>|^2 summed over final m; alpha fine-structure constant.
The full spectra come from diagonalization in a Sturmian basis, whose
positive-energy states represent the continuum.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln, gamma, jv

alpha = sc.fine_structure
time_au = sc.physical_constants["atomic unit of time"][0]
hartree = sc.physical_constants["Hartree energy"][0]


def thermal_energy(temperature):
    return sc.k * temperature / hartree


def x_matrix(l, size):
    """Matrix of x = 2r/n between Sturmians, integrated with weight 1/x."""
    k = np.arange(size)
    off = -np.sqrt((k[:-1] + 1.0) * (k[:-1] + 2 * l + 2))
    return np.diag(2.0 * (k + l + 1)) + np.diag(off, 1) + np.diag(off, -1)


def raise_l(l, size):
    """Laguerre polynomials of l expanded in those of l+1."""
    k = np.arange(size, dtype=float)
    same = np.sqrt((k + 2 * l + 2) * (k + 2 * l + 3))
    one = -2 * np.sqrt(k * (k + 2 * l + 2))
    two = np.sqrt(k * np.maximum(k - 1, 0))
    return np.diag(same) + np.diag(one[1:], 1) + np.diag(two[2:], 2)


def dipole_spectrum(n, l, size):
    """Return omega, strength and final l for every final state."""
    index = n - l - 1
    omegas, strengths, final_l = [], [], []
    for lf in (l - 1, l + 1):
        if lf < 0:
            continue
        if lf == l + 1:
            vector = x_matrix(lf, size) @ raise_l(l, size)[:, index]
        else:
            vector = x_matrix(l, size)[index] @ raise_l(lf, size)
        vector = vector * n / 4.0
        overlap = x_matrix(lf, size) * n / 2.0
        k = np.arange(size)
        ham = np.diag((k + lf + 1) / n - 1.0) - overlap / (2.0 * n**2)
        energy, states = eigh(ham, overlap)
        radial = states.T @ vector
        omegas.append(energy + 0.5 / n**2)
        strengths.append(max(l, lf) / (2 * l + 1) * radial**2)
        final_l.append(np.full(size, lf))
    return tuple(np.concatenate(a) for a in (omegas, strengths, final_l))


def spontaneous_rate(spectrum):
    omega, strength, _ = spectrum
    down = omega < -1e-8
    return 4 / 3 * alpha**3 * np.sum(-omega[down]**3 * strength[down])


def bose_factor(x):
    """x/(exp(x)-1), the photon number divided by its classical value."""
    x = np.maximum(np.abs(x), 1e-12)
    return x * np.exp(-x) / (-np.expm1(-x))


def thermal_rate(spectrum, kT):
    omega, strength, _ = spectrum
    total = np.sum(omega**2 * strength * bose_factor(omega / kT))
    return 4 / 3 * alpha**3 * kT * total


def simple_thermal(n, kT):
    return 4 * alpha**3 * kT / (3 * n**2)


# Low-l lifetimes: exponent from full spectra.
scaled_lifetime, exponents = {}, {}
for l in (0, 1, 2):
    lifetimes = {}
    for n in (15, 30, 60):
        spec = dipole_spectrum(n, l, 400)
        lifetimes[n] = time_au / spontaneous_rate(spec)
        scaled_lifetime[l, n] = lifetimes[n] * 1e9 / n**3
        if (n, l) == (60, 1):
            spec_60p = spec
    exponents[l] = np.log(lifetimes[60] / lifetimes[30]) / np.log(2)
    assert abs(exponents[l] - 3) < 0.05

# Threshold wave against the diagonalized 60p -> 1s radial integral.
s_channel = np.where(spec_60p[2] == 0)[0]
lowest = s_channel[np.argmin(spec_60p[0][s_channel])]
radial_scaled = 60**3 * 3 * spec_60p[1][lowest]
threshold = quad(lambda r: 2 * r * np.exp(-r) * r * np.sqrt(2 * r)
                 * jv(3, np.sqrt(8 * r)), 0, 60, limit=200)[0]**2
assert abs(radial_scaled / threshold - 1) < 3e-3


# Core with an added 1/r^2 term whose coefficient depends on l:
# non-integer L, quantum defect 0.4 for the p series, 0.3 for the s level.
def core_wave(r, k, L):
    ns = k + L + 1
    log_norm = 0.5 * ((2 * L + 3) * np.log(2 / ns) + gammaln(k + 1)
                      - np.log(2 * ns) - gammaln(k + 2 * L + 2))
    return (np.exp(log_norm - r / ns) * r**(L + 1)
            * eval_genlaguerre(k, 2 * L + 1, 2 * r / ns))


defect = 0.4
core_rates = {}
for n in (15, 60):
    L_upper, L_lower = 1 - defect, -0.3
    radial = quad(lambda r: core_wave(r, 0, L_lower) * r
                  * core_wave(r, n - 2, L_upper), 0, 40, limit=300)[0]
    gap = 0.5 / (L_lower + 1)**2 - 0.5 / (n - defect)**2
    core_rates[n] = gap**3 * radial**2
drift_star = (core_rates[15] * (15 - defect)**3
              / (core_rates[60] * (60 - defect)**3) - 1)
drift_plain = core_rates[15] * 15**3 / (core_rates[60] * 60**3) - 1
assert abs(drift_star) < 0.02 and abs(drift_plain) > 0.05


# Circular states: closed form, diagonalization, and Larmor in SI units.
def circular_radial_squared(n):
    m = n - 0.5
    return (m**4 * np.exp((2 * m + 3) * np.log1p(0.5 / m)
                          + (2 * m + 4) * np.log1p(-0.5 / m)))


def circular_rate(n):
    gap = 0.5 / (n - 1)**2 - 0.5 / n**2
    angular = (n - 1) / (2 * n - 1)
    return 4 / 3 * alpha**3 * gap**3 * angular * circular_radial_squared(n)


n0, T0 = 30, 300.0
kT0 = thermal_energy(T0)
K0 = n0**3 * kT0
spec_circ = dipole_spectrum(n0, n0 - 1, 200)
assert np.sum(spec_circ[0] < -1e-8) == 1
assert abs(spontaneous_rate(spec_circ) / circular_rate(n0) - 1) < 1e-6
n_big = 200
leading = 2 / 3 * alpha**3 / n_big**5
assert abs(n_big * (circular_rate(n_big) / leading - 1) - 1) < 0.1
bohr = sc.physical_constants["Bohr radius"][0]
radius = n_big**2 * bohr
accel = sc.e**2 / (4 * np.pi * sc.epsilon_0 * sc.m_e * radius**2)
orbit_frequency = np.sqrt(accel / radius)
power = sc.e**2 * accel**2 / (6 * np.pi * sc.epsilon_0 * sc.c**3)
larmor_rate = power / (sc.hbar * orbit_frequency)
larmor_ratio = circular_rate(n_big) / time_au / larmor_rate
assert abs(larmor_ratio - 1) < 0.01

# Closure sum and thermal rates at the worked point.
spec_p = dipole_spectrum(n0, 1, 300)
sum_p = n0**2 * np.sum(spec_p[0]**2 * spec_p[1])
sum_circ = n0**2 * np.sum(spec_circ[0]**2 * spec_circ[1])
assert abs(sum_p - 1) < 2e-3 and abs(sum_circ - 1) < 2e-3
gamma_p = thermal_rate(spec_p, kT0)
gamma_c = thermal_rate(spec_circ, kT0)
gamma_p_large = thermal_rate(dipole_spectrum(n0, 1, 400), kT0)
assert abs(gamma_p_large / gamma_p - 1) < 1e-3
gamma_simple = simple_thermal(n0, kT0)
ratio_p, ratio_c = gamma_p / gamma_simple, gamma_c / gamma_simple
assert abs(ratio_c - (1 - 0.5 / K0)) < 3e-3

# Low-l deficit: cusp harmonics and the thermal integral J.
cusp_c = (4 / 3 * (81 / 4)**(1 / 3) * gamma(2 / 3)**2 * 0.75
          / (3 * np.pi**2))
harmonic = 200
angle = np.arange(8192) * 2 * np.pi / 8192
velocity = np.mean(np.sin(angle)
                   * np.exp(1j * harmonic * (angle - np.sin(angle))))
cusp_ratio = abs(velocity)**2 / (cusp_c * harmonic**(-4 / 3))
assert abs(cusp_ratio - 1) < 0.02
J = float(-mp.gamma(mp.mpf(2) / 3) * mp.zeta(mp.mpf(2) / 3))
J_direct = quad(lambda y: 3 / y**2 * (1 - bose_factor(y**3)),
                0, 8, limit=200)[0] + 3 / 8
assert abs(J_direct / J - 1) < 1e-6
coefficient = 2 * cusp_c * J
estimate_p = 1 - coefficient * K0**(-1 / 3)
assert abs(ratio_p - estimate_p) < 0.35 * abs(ratio_p - 1)
# A temperature difference removes the part of the deficit set by the
# deepest levels, which the cusp law does not describe.
spec_100p = dipole_spectrum(100, 1, 450)
deficits, predictions = [], []
for T in (100.0, 300.0):
    kT = thermal_energy(T)
    deficits.append(1 - thermal_rate(spec_100p, kT)
                    / simple_thermal(100, kT))
    predictions.append(coefficient * (100**3 * kT)**(-1 / 3))
difference_ratio = ((deficits[0] - deficits[1])
                    / (predictions[0] - predictions[1]))
assert abs(difference_ratio - 1) < 0.08

A_p, A_c = spontaneous_rate(spec_p), spontaneous_rate(spec_circ)
lower_s = np.where(spec_p[2] == 0)[0]
ground = lower_s[np.argmin(spec_p[0][lower_s])]
share = (4 / 3 * alpha**3 * abs(spec_p[0][ground])**3
         * spec_p[1][ground] / A_p)
gap_c = 0.5 / (n0 - 1)**2 - 0.5 / n0**2
photons = 1 / np.expm1(gap_c / kT0)

print(f"fine-structure constant: {alpha:.8f}")
print(f"atomic unit of time: {time_au:.6e} s")
for l in (0, 1, 2):
    values = ", ".join(f"{scaled_lifetime[l, n]:.4f}" for n in (15, 30, 60))
    print(f"l={l}: lifetime/n^3 at n=15,30,60: {values} ns")
    print(f"l={l}: lifetime exponent, n=30 to 60: {exponents[l]:.4f}")
print(f"n^3 R^2 for 60p-1s: {radial_scaled:.4f} a.u.")
print(f"n^3 R^2 from threshold wave: {threshold:.4f} a.u.")
print(f"core test, quantum defect: {defect:.1f}")
print(f"core test, drift of n*^3 A, n=15 vs 60: {100*drift_star:.2f} %")
print(f"core test, drift of n^3 A, n=15 vs 60: {100*drift_plain:.2f} %")
print(f"circular n=200, quantum/Larmor rate: {larmor_ratio:.5f}")
print(f"example n: {n0}; temperature: {T0:.0f} K")
print(f"kT: {kT0:.6e} hartree")
print(f"K = n^3 kT: {K0:.3f}")
print(f"n^2 times closure sum, 30p: {sum_p:.5f}")
print(f"n^2 times closure sum, circular: {sum_circ:.5f}")
print(f"30p spontaneous rate: {A_p/time_au:.4e} s^-1")
print(f"30p spontaneous lifetime: {time_au/A_p*1e6:.3f} microseconds")
print(f"30p share of decay going to 1s: {share:.4f}")
print(f"circular transition energy: {gap_c:.6e} hartree")
print(f"circular R^2: {circular_radial_squared(n0):.4e} a.u.")
print(f"circular mean photon number, downward line: {photons:.3f}")
print(f"circular spontaneous rate: {A_c/time_au:.3f} s^-1")
print(f"circular spontaneous lifetime: {time_au/A_c*1e3:.4f} ms")
tau_lead = 1.5 * n0**5 / alpha**3 * time_au
print(f"circular lifetime, leading formula: {tau_lead*1e3:.4f} ms")
print(f"simple thermal rate: {gamma_simple/time_au:.4e} s^-1")
print(f"simple thermal time: {time_au/gamma_simple*1e6:.2f} microseconds")
print(f"30p thermal rate, full sum: {gamma_p/time_au:.4e} s^-1")
print(f"circular thermal rate, full sum: {gamma_c/time_au:.4e} s^-1")
print(f"30p full/simple thermal rate: {ratio_p:.4f}")
print(f"30p ratio from cusp estimate: {estimate_p:.4f}")
print(f"circular full/simple thermal rate: {ratio_c:.4f}")
print(f"circular ratio from 1-1/(2K): {1-0.5/K0:.4f}")
print(f"30p total lifetime: {time_au/(A_p+gamma_p)*1e6:.3f} microseconds")
total_c = time_au / (A_c + gamma_c) * 1e6
print(f"circular total lifetime: {total_c:.2f} microseconds")
print(f"circular thermal/spontaneous rate: {gamma_c/A_c:.2f}")
print(f"cusp constant c: {cusp_c:.5f}; integral J: {J:.5f}")
print(f"low-l deficit coefficient 2cJ: {coefficient:.4f}")
print(f"harmonic 200, orbit/cusp strength: {cusp_ratio:.4f}")
print(f"100p deficit at 100 K: {deficits[0]:.4f}")
print(f"100p deficit at 300 K: {deficits[1]:.4f}")
print(f"100p cusp estimate at 100 K: {predictions[0]:.4f}")
print(f"100p cusp estimate at 300 K: {predictions[1]:.4f}")
print(f"100p deficit difference, full/estimate: {difference_ratio:.4f}")
print("done: every assertion held")
```

Printed output:

```
fine-structure constant: 0.00729735
atomic unit of time: 2.418884e-17 s
l=0: lifetime/n^3 at n=15,30,60: 1.8592, 1.7551, 1.7229 ns
l=0: lifetime exponent, n=30 to 60: 2.9733
l=1: lifetime/n^3 at n=15,30,60: 0.1851, 0.1842, 0.1839 ns
l=1: lifetime exponent, n=30 to 60: 2.9975
l=2: lifetime/n^3 at n=15,30,60: 0.5314, 0.5257, 0.5236 ns
l=2: lifetime exponent, n=30 to 60: 2.9942
n^3 R^2 for 60p-1s: 4.6936 a.u.
n^3 R^2 from threshold wave: 4.6888 a.u.
core test, quantum defect: 0.4
core test, drift of n*^3 A, n=15 vs 60: 0.18 %
core test, drift of n^3 A, n=15 vs 60: 6.48 %
circular n=200, quantum/Larmor rate: 1.00502
example n: 30; temperature: 300 K
kT: 9.500435e-04 hartree
K = n^3 kT: 25.651
n^2 times closure sum, 30p: 1.00000
n^2 times closure sum, circular: 1.00000
30p spontaneous rate: 2.0109e+05 s^-1
30p spontaneous lifetime: 4.973 microseconds
30p share of decay going to 1s: 0.7713
circular transition energy: 3.897477e-05 hartree
circular R^2: 7.3135e+05 a.u.
circular mean photon number, downward line: 23.879
circular spontaneous rate: 455.873 s^-1
circular spontaneous lifetime: 2.1936 ms
circular lifetime, leading formula: 2.2689 ms
simple thermal rate: 2.2611e+04 s^-1
simple thermal time: 44.23 microseconds
30p thermal rate, full sum: 1.4778e+04 s^-1
circular thermal rate, full sum: 2.2158e+04 s^-1
30p full/simple thermal rate: 0.6536
30p ratio from cusp estimate: 0.6206
circular full/simple thermal rate: 0.9800
circular ratio from 1-1/(2K): 0.9805
30p total lifetime: 4.632 microseconds
circular total lifetime: 44.22 microseconds
circular thermal/spontaneous rate: 48.61
cusp constant c: 0.16880; integral J: 3.31431
low-l deficit coefficient 2cJ: 1.1189
harmonic 200, orbit/cusp strength: 0.9873
100p deficit at 100 K: 0.1590
100p deficit at 300 K: 0.1089
100p cusp estimate at 100 K: 0.1642
100p cusp estimate at 300 K: 0.1138
100p deficit difference, full/estimate: 0.9968
done: every assertion held
```
